# Surface Temperature of a Planet Under Infrared-Black Layers

A planet absorbs 238 W of sunlight per square metre of its surface, averaged over the globe, and sends 238 W/m² back to space. Beneath two layers that are transparent to sunlight but black in the infrared, its surface nevertheless emits 714 W/m², three times what it absorbs from the sun, and its temperature is 335 K. Without the layers it would be 255 K. No energy has been created: the surface also receives infrared radiation from the lower layer, and this return flow makes up the difference.

Consider first the supply. Let $S$ be the solar flux through an area facing the sun, and let the albedo $A$ be the fraction of incident sunlight that the planet reflects to space. On a sphere of radius $R$, let $\mu$ be the cosine of the angle between the local vertical and the direction of the sun. The ring between $\mu$ and $\mu+d\mu$ has area $2\pi R^2\,d\mu$ and intercepts the flux $S\mu$ per unit area if $\mu>0$. The night side intercepts nothing. The mean over the whole area $4\pi R^2$ is

$$
\frac{1}{4\pi R^2}\int_0^1 S\mu\,2\pi R^2\,d\mu=\frac{S}{2}\int_0^1\mu\,d\mu=\frac{S}{4}.
$$

The absorbed sunlight per unit area of the planet is therefore

$$
F=\frac{(1-A)S}{4}.
$$

For an Earth-like planet, rough values are $S=1360$ W/m² and $A=0.30$, which give $F=0.70\times1360/4=238$ W/m².

Next comes the loss. The radiance of a black body at temperature $T$ is the same in all directions. Per unit frequency it is $(2h\nu^3/c^2)/(e^{h\nu/kT}-1)$, where $h$ is Planck's constant, $k$ Boltzmann's constant and $c$ the speed of light. Radiation leaving at an angle $\theta$ to the normal sees the emitting area foreshortened by $\cos\theta$, so the integral over the outward hemisphere contributes

$$
\int_0^{2\pi}d\phi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta=2\pi\cdot\frac12=\pi .
$$

With $x=h\nu/kT$, so that $\nu^3d\nu=(kT/h)^4x^3dx$, the flux from one black face is

$$
B=\frac{2\pi k^4T^4}{h^3c^2}\int_0^\infty\frac{x^3}{e^x-1}\,dx .
$$

Expanding $1/(e^x-1)=\sum_{m\ge1}e^{-mx}$ and using $\int_0^\infty x^3e^{-mx}dx=6/m^4$ turns the integral into $6\sum_m m^{-4}=6\cdot\pi^4/90=\pi^4/15$. Hence

$$
B=\sigma T^4,\qquad \sigma=\frac{2\pi^5k^4}{15h^3c^2}.
$$

At 300 K this is 459.3 W/m², and numerical integration of the radiance over frequency and angle gives the same value. A layer has two faces, so it emits $2B$ per unit area in total.

The effective emission temperature $T_e$ is the temperature at which a black surface would emit just the absorbed sunlight:

$$
\sigma T_e^4=F .
$$

Here $T_e=254.5$ K. This definition does not mention the atmosphere. As long as $S$ and $A$ are held fixed, adding layers leaves $T_e$ unchanged.

Now place $N$ layers above the surface and number them from the top, $n=1,\dots,N$. The surface is body $N+1$. Each layer is isothermal, so both its faces have the same temperature, and it absorbs all infrared radiation that reaches it. It absorbs no sunlight, whether incoming or reflected. The surface must be black in the infrared too, a condition separate from the blackness of the layers. Infrared radiation is taken to be the only means of heat transfer between the bodies. The layers lie close to the planet, so that all areas can be taken as equal, and temperatures are for the moment uniform over the globe.

Because a black layer lets no infrared through, the radiation in each gap comes from the two faces that bound it. In the gap just above body $n$, the upward flux is $B_n$ and the downward flux is $B_{n-1}$. Above the top layer there is only space, whose thermal radiation is neglected, so $B_0=0$.

Draw a closed boundary through this gap, enclosing everything below. The sunlight crossing it downward, less the reflected sunlight crossing it upward, is $F$, since all the absorption takes place at the surface. In the steady state the enclosed energy does not change, so the net infrared flux upward must also be $F$:

$$
B_n-B_{n-1}=F,\qquad n=1,\dots,N+1 .
$$

Adding the first $n$ of these equations cancels the intermediate terms and leaves $B_n-B_0=nF$. Since $B_0=0$,

$$
B_n=nF,\qquad T_n=n^{1/4}T_e .
$$

For the surface, $n=N+1$, and the result is

$$
T_s=(N+1)^{1/4}T_e .
$$

The same solution must satisfy the energy balance of each body separately. Layer $n$ absorbs $B_{n-1}$ from above and $B_{n+1}$ from below, and it emits $2B_n$. With $B_n=nF$ the absorbed sum is $(n-1)F+(n+1)F=2nF$, as required. The surface absorbs $F$ from the sun and $B_N=NF$ from the lowest layer, and it emits $(N+1)F$. For $N=0$ the formula returns $T_e$.

With two layers the emitted fluxes, from the top down, are 238, 476 and 714 W/m², and the temperatures are 255, 303 and 335 K. The net infrared flux is 238 W/m² in every gap. The colder layer does send energy to the warmer surface, but the surface sends more in return. The net flow runs from warm to cold, in keeping with the second law of thermodynamics.

One can also see how the warming comes about. Suppose a bare planet at $T_e$ is suddenly covered by one cold black layer. The surface emission no longer reaches space, and the layer at first emits less than $F$ outward. The planet and layer together therefore gain energy. They can stop gaining it only when the top of the layer emits $F$, at temperature $T_e$. By then its lower face is sending a further $F$ downward, and the surface must emit $2F$. The steady state is also reached when the energy balances are followed in time: with fixed but unequal heat capacities, uniform starts at 100 K and at 500 K lead to the same surface temperatures for each $N$ from 0 to 4, as the numerical output shows.

These temperatures are 255, 303, 335, 360 and 381 K. Each added layer raises the surface emission by the same amount $F$, but the temperature by less and less: 48, 32, 25 and 21 K. The fourth root is responsible. For large $N$,

$$
\frac{T_s(N+1)}{T_s(N)}=\left(1+\frac{1}{N+1}\right)^{1/4}\approx1+\frac{1}{4(N+1)} .
$$

To bring the surface to $T_s=2T_e$ one needs $N+1=2^4$, or fifteen layers.

Deep in a stack of many layers, neighbouring temperatures differ little, and the exchange begins to resemble heat conduction. Writing $\Delta T$ for the difference between neighbours and $T$ for their mean, the leading term of $B_{n+1}-B_n=F$ is

$$
4\sigma T^3\Delta T\approx F,\qquad \Delta T\approx\frac{F}{4\sigma T^3}.
$$

The net flux is then proportional to the temperature difference, with a coefficient $4\sigma T^3$ that grows with temperature. Midway between bodies $n$ and $n+1$ the flux $\sigma T^4$ is about $(n+\tfrac12)F$, so $\Delta T\approx T/[4(n+\tfrac12)]$. For the lowest gap under four layers, $n=4$ and the mean temperature is 370 K, which gives $370/18=20.6$ K. The full solution gives $380.61-359.96=20.65$ K, so the approximation is already good there.

Infrared blackness alone does not warm the surface; the sunlight must also get beneath at least the top layer. To see this, let $s_n$ be the net sunlight passing down through the gap above body $n$. The boundary argument now gives $B_n-B_{n-1}=s_n$, and summing over all gaps yields

$$
B_s=\sum_{n=1}^{N+1}s_n .
$$

If all the absorbed sunlight reaches the surface, every term is $F$ and the earlier result returns. If it is all absorbed in the top layer, only $s_1=F$ survives. Then $B_s=F$ and $T_s=T_e$, however many layers lie below. With no sunlight passing through the lower gaps, there is no net infrared flux in them either, and all the bodies have the same temperature.

An intermediate case is closer to a real atmosphere. Let a fraction $a$ of the absorbed sunlight be taken up by the lowest layer, and let convection carry a flux $C$ from the surface to that layer. Above this layer nothing changes, so $B_N=NF$. Through the lowest gap, sunlight brings $(1-a)F$ down, while infrared and convection together must carry the same amount up:

$$
B_s-B_N+C=(1-a)F .
$$

Therefore

$$
B_s=(N+1-a)F-C .
$$

Both effects cool the surface. Their sizes can be judged for one layer, where the ideal model gives 303 K. A rough convective flux of 100 W/m², which includes the latent heat carried by water vapour, reduces the surface emission from 476 to 376 W/m² and the temperature to 285 K, a drop of 17 K. Absorption of 30% of the sunlight in the layer, again a rough figure, leaves $1.7\times238=405$ W/m² and 291 K, a drop of 12 K. Acting together they leave 305 W/m² and 271 K, a drop of 32 K. This is more than the sum of the separate drops because $T$ varies as $B^{1/4}$, whose slope increases as $B$ falls.

The condition that the layer be black at all infrared wavelengths matters as much. Suppose a single layer is fully transparent between 8 and 12 µm and black elsewhere. Let $w(T)$ be the fraction of black emission at temperature $T$ that falls in this window, and let $L=[1-w(T_1)]B_1$ be the emission from each face of the layer. The surface balance and the balance of the whole planet with space are

$$
B_s=F+L,\qquad F=L+w(T_s)B_s .
$$

The second equation gives $L=F-w(T_s)B_s$. Inserting this in the first,

$$
B_s\,[1+w(T_s)]=2F .
$$

Since $w$ depends on $T_s$, the equation is solved numerically. The result is $w=0.251$ and $B_s=476/1.251=380$ W/m², so that $T_s=286$ K, which is 16 K below the value for a closed layer. If the window covered the whole spectrum, $w=1$, the bare-planet result $B_s=F$ would return.

Not every departure from the ideal model cools the surface. A thick layer need not be isothermal, and its lower face may be warmer than its upper one. For a single layer, the balance with space still fixes the upper face at $T_e$. If the lower face is 30 K warmer, it emits $F[(T_e+30\ \mathrm{K})/T_e]^4=372$ W/m² downward instead of 238 W/m². The surface then emits $238+372=610$ W/m² and reaches 322 K, 19 K above the isothermal case. The layer remains in balance: it gains a net $F$ from below, passes it upward through its own interior and loses it to space.

A surface of infrared emissivity $e<1$ is also warmer. By Kirchhoff's law it absorbs the fraction $e$ of the radiation from the lowest layer and reflects the rest. With its own emission $eB_s$, where $B_s$ still denotes $\sigma T_s^4$, the net upward flux in the lowest gap is

$$
eB_s+(1-e)B_N-B_N=e(B_s-B_N)=F .
$$

Hence $B_s=(N+1/e)F$. This is why the simple factor $N+1$ requires a black surface. For $N=1$ and $e=0.95$ the change is modest, $+2$ K.

Three further idealizations have smaller effects for the Earth-like values used here. A layer at height $z$ has $g=(1+z/R)^2$ times the planet's area. Per unit area of the planet, its outer face emits $gB_1$, and balance with space requires $gB_1=F$. Its inner face also emits $gB_1$, but only a fraction $1/g$ of this strikes the planet. That fraction follows from equilibrium at a common temperature, where the planet must receive from the shell as much as it sends to it. The planet therefore receives $B_1=F/g$, and

$$
B_s=F\left(1+\frac1g\right).
$$

With $z=10$ km and $R=6400$ km, the surface is cooler by 0.1 K.

The spectra of sunlight and of thermal emission overlap slightly. Treating the sun as a black body at 5800 K, 0.96% of its radiation lies beyond 4 µm, while 0.23% of the emission of a 303 K surface lies below. If this tail makes up the same share of the absorbed sunlight and is taken up by the layer, the formula above with $a=0.0096$ and $C=0$ lowers the surface temperature by 0.37 K. The surface emission below 4 µm escapes as through a narrow window with $w=0.0023$ and lowers it by a further 0.17 K, or 0.54 K in all. It is this near separation of the two spectra that allows a material to be nearly transparent to one and opaque to the other.

When the temperature varies over the globe, the energy balances can be averaged over area. Horizontal transport within each body moves heat from place to place and drops out of the average, and the balances are linear in $B$. The theorem then holds for the global mean of $T^4$:

$$
\langle T_s^4\rangle=(N+1)T_e^4 .
$$

The mean temperature itself is lower than the fourth root of this average, because $T^4$ curves upward: a warm region adds more to the mean of $T^4$ than an equally cold region takes away. For a temperature that varies as the square of the sine of latitude, with a contrast of 45 K between equator and pole, the mean under one layer is 302 K, lower by 0.9 K than for a uniform surface. A larger contrast of the same form lowers it further, so this small difference does not hold for every planet.

The actual mean surface temperature of the Earth is roughly 290 K, between the model values for no layer and for one. The solar flux and albedo used here are typical of the Earth, but the number of layers is not a measured property of its atmosphere. Real air absorbs strongly at some infrared wavelengths and weakly at others, takes up part of the sunlight, and is stirred by convection. For one layer, the separate estimates above range from $-17$ K to $+19$ K, which is not small beside the 48 K of warming that the layer produces. With convection and solar absorption both included at the same strengths, and both confined to the lowest layer, one, two and three layers give 271, 313 and 343 K. A value of $N$ chosen to bring the model near the observed temperature would therefore confirm little. The model does show, under its stated conditions, how a planet can send a fixed power to space while its surface grows warmer: each black layer that sunlight can cross adds one more step of size $F$ between the emission to space and the emission of the ground.

## Table of computed values

```
Solar flux S (rough input): 1360 W/m2
Albedo A (rough input): 0.30
Mean cosine over whole sphere: 0.2500
Absorbed sunlight F: 238.0 W/m2
Planck-integrated flux at 300 K: 459.30 W/m2
sigma T^4 at 300 K: 459.30 W/m2
Effective emission temperature T_e: 254.53 K
N=0: T_surface from 100 K, 500 K starts: 254.53, 254.53 K; ratio to T_e 1.0000
N=1: T_surface from 100 K, 500 K starts: 302.69, 302.69 K; ratio to T_e 1.1892
N=2: T_surface from 100 K, 500 K starts: 334.98, 334.98 K; ratio to T_e 1.3161
N=2: layer temperatures, top down: 254.53, 302.69 K
N=2: emitted B, top down: 238.0, 476.0, 714.0 W/m2
N=2: net upward infrared in gaps: 238.0, 238.0, 238.0 W/m2
N=3: T_surface from 100 K, 500 K starts: 359.96, 359.96 K; ratio to T_e 1.4142
N=4: T_surface from 100 K, 500 K starts: 380.61, 380.61 K; ratio to T_e 1.4953
One-layer reference T_surface: 302.69 K
Surface emissivity 0.95: T_surface 304.66 K, shift +1.97 K
Convection 100 W/m2: T_surface 285.36 K, shift -17.33 K
30% of sunlight absorbed in layer: T_surface 290.64 K, shift -12.05 K
N=1, both of these effects: T_surface 270.73 K
N=2, both of these effects: T_surface 312.76 K
N=3, both of these effects: T_surface 342.53 K
Fraction of surface emission in 8-12 um window: 0.2511
Open 8-12 um window: T_surface 286.20 K, shift -16.49 K
Lower face 30 K warmer than upper: T_surface 322.01 K, shift +19.32 K
Shell at 10 km, planet radius 6400 km: T_surface 302.57 K, shift -0.12 K
Equator-to-pole contrast (rough input): 45 K
Mean surface temperature then: 301.82 K, shift -0.87 K
Sunlight (5800 K black) beyond 4 um: 0.96 %
Surface emission below 4 um: 0.23 %
Solar tail absorbed in layer: T_surface 302.33 K, shift -0.37 K
```
